# Channelling kink and tetragonal strain in a cubic film

## The situation

A thin cubic film grows on a thick cubic crystal with a slightly different lattice parameter. If the film keeps the in-plane spacing of its substrate, it is stretched or compressed in the plane and responds along the normal. In the example below the in-plane strain is one percent in size, and we want to measure such a distortion.

Fast ions offer a way. When a beam runs along a row of atoms, the row gently repels the ions and few of them come close to a nucleus. The backscattering yield falls. As the crystal is turned through the row direction, the yield traces a dip, and the centre of the dip gives the direction of the row. A row inclined to the surface changes direction when the film is distorted, so at the interface it has a kink. How much strain does a given kink represent, and how small a strain can be seen?

Take the film normal as $z=[001]$ and look at the row $[101]$, which stands at $45^\circ$ to the normal in the cubic crystal. Let $p$ be the strain along $[100]$ and $[010]$, and $n$ the strain along $[001]$, both measured from the film's own unstrained lattice and positive for extension. The strain is uniform, there is no shear, and the surface is accurately (001). The substrate is cubic and unstrained. Let $\theta$ be the angle of the film row from the normal, and define the kink as

$$\delta=\theta-45^\circ .$$

A positive kink turns the row away from the normal. In formulas, $\delta$ is in radians.

## Simple case: stretch along the normal alone

Set $p=0$. A step along the row was $(1,0,1)$ in units of half the lattice parameter. After the stretch it is $(1,0,1+n)$, so

$$\tan\theta=\frac{1}{1+n}\simeq 1-n .$$

Near $45^\circ$ the tangent has slope $1/\cos^2 45^\circ=2$, so $\tan\theta\simeq1+2\delta$. Equating the two forms gives $\delta\simeq-n/2$. A taller cell has steeper rows, which explains the minus sign. The factor one half comes from the slope of the tangent.

## Both strains

With both strains present the components become $1+p$ and $1+n$:

$$\tan\theta=\frac{1+p}{1+n}=\frac{a_\parallel}{a_\perp},$$

where $a_\parallel$ and $a_\perp$ are the film's lattice parameters in the plane and along the normal. The difference formula for the tangent, with $\tan45^\circ=1$, gives

$$\tan\delta=\frac{\tan\theta-1}{1+\tan\theta}
=\frac{(1+p)-(1+n)}{(1+n)+(1+p)}
=\frac{p-n}{2+p+n}.$$

The middle step multiplies numerator and denominator by $1+n$. No small-strain approximation has been made. For small strain,

$$\frac{p-n}{2+p+n}=\frac{p-n}{2}\left(1-\frac{p+n}{2}+\dots\right),$$

and $\arctan x=x-x^3/3+\dots$ changes this at third order. Therefore

$$\delta=\frac{p-n}{2}-\frac{p^2-n^2}{4}+\dots$$

To first order the kink is half the difference between in-plane and normal strain. The relative size of the first correction is $-(p+n)/2$.

Two limits test the result. For $p=0$ it returns $-n/2$. For $p=n$ the cell grows without changing shape, and the kink vanishes for any size of strain. This second limit also shows what the method cannot see: one kink gives the tetragonal distortion $p-n$, not $p$ and $n$ separately.

## Which lattice is the reference?

Strain can also be measured from the substrate lattice. The angle $\theta$ depends on $a_\parallel/a_\perp$, which is a property of the film as it stands, so the full formula gives the same kink for any cubic reference. The linear law changes slightly. For a coherent film, $a_\parallel$ equals the substrate parameter, and strains measured from the substrate are

$$p'=0,\qquad n'=\frac{a_\perp}{a_\parallel}-1=\frac{1+n}{1+p}-1=\frac{n-p}{1+p}.$$

The linear kink is then $-n'/2=(p-n)/[2(1+p)]$. It differs from $(p-n)/2$ by a relative amount of about $-p$, which is a second-order change in the kink.

## Rows at other angles

For a row at initial angle $\theta_0$, the components $\sin\theta_0$ and $\cos\theta_0$ are stretched separately:

$$\tan\theta=\frac{1+p}{1+n}\tan\theta_0 .$$

Write $\theta=\theta_0+\delta$ and keep first-order terms. The left side is $\tan\theta_0+\delta/\cos^2\theta_0$, and the right side is $[1+(p-n)]\tan\theta_0$. Hence

$$\delta=(p-n)\sin\theta_0\cos\theta_0=\frac{p-n}{2}\sin2\theta_0 .$$

At $\theta_0=0$ and $90^\circ$ the kink vanishes, as symmetry requires: the normal and the in-plane axes keep their directions. The factor is largest at $45^\circ$, where it is one half. A $\langle111\rangle$ row has $\sin\theta_0=\sqrt{2/3}$ and $\cos\theta_0=\sqrt{1/3}$, which gives $\sqrt2/3\simeq0.47$, almost as good. A sweep of deformed rows from $5^\circ$ to $85^\circ$ in one-degree steps, with $p=10^{-4}$ and $n=-0.7\times10^{-4}$, also has its maximum at $45^\circ$.

## From distortion to in-plane strain

To separate $p$ from $n$ we need a second relation. The free surface supplies it, because no stress acts along the normal. In linear cubic elasticity,

$$\sigma_{zz}=C_{11}n+2C_{12}p=0
\quad\Rightarrow\quad n=-Rp,\qquad R=\frac{2C_{12}}{C_{11}} .$$

The factor 2 counts the two in-plane directions. Substitution in the linear law gives

$$\delta=\frac{p}{2}(1+R).$$

If $C_{12}=0$, the normal does not respond and $\delta=p/2$. In the formal limit $C_{12}=C_{11}$, $n=-2p$, the volume is unchanged to first order, and $\delta=3p/2$. The normal response thus enlarges the kink for positive $C_{12}$.

To invert a measured angle without linearizing the geometry, put $\rho=\tan(45^\circ+\delta)$. Then $1+p=\rho(1-Rp)$, and collecting $p$ gives

$$p=\frac{\rho-1}{1+R\rho}.$$

## Numbers for a germanium film

Consider germanium on a relaxed, germanium-rich SiGe crystal, with $p=-1.0\%$. Rough elastic constants are $C_{11}=129$ GPa and $C_{12}=48$ GPa, so $R=96/129=0.744$. The normal strain is

$$n=-0.744\times(-1.0\%)=0.744\%,$$

and $p-n=-1.744\%$. The linear law gives

$$\delta=\frac{-0.017442}{2}=-8.72\ \text{mrad}=-0.500^\circ .$$

The row turns towards the normal and stands at $44.50^\circ$. The full formula gives $-8.73$ mrad. The difference is only $0.0006^\circ$ because $p$ and $n$ have opposite signs and partly cancel in the correction $-(p+n)/2$. Both figures take $n$ from linear elasticity. At one percent strain, second-order elastic terms with typical third-order constants lower $n$ to about $0.740\%$ and move the kink by about $+0.001^\circ$. This exceeds the geometric correction but is far below the measuring error found later.

With the substrate as reference, $n'=1.762\%$ and the linear kink is $-0.505^\circ$. There is no cancellation here, since $p'=0$, and the linear law is about 0.9% too large in magnitude. For this film the first reference suits the linear law better.

## The smallest strain that can be seen

Let the kink come from two dip centres in the film, at $[001]$ and $[101]$:

$$\delta=\theta_{101}-\theta_{001}-45^\circ .$$

If the centres have independent errors with standard deviation $s$, their variances add, so $\sigma_\delta=\sqrt2\,s$. Since $p-n\simeq2\delta$,

$$\sigma_{p-n}=2\sqrt2\,s,\qquad
\sigma_p=\frac{2\sqrt2\,s}{1+R}.$$

An assumed centre error $s=0.02^\circ=3.49\times10^{-4}$ rad gives $\sigma_\delta=0.028^\circ$ and

$$\sigma_{p-n}=2.828\times3.49\times10^{-4}=0.099\%,
\qquad \sigma_p=\frac{0.099\%}{1.744}=0.057\%.$$

The second figure is about 6% of the film's in-plane strain. Random sampling of the two angular errors, followed by the full inversion for $p$, agrees with this formula for $\sigma_p$ to within 1% of its value. The elastic constants are held fixed, so their uncertainty is not included.

As the strain tends to zero, the kink vanishes but $\sigma_p$ does not. The random angular error therefore sets a floor. Systematic errors add to it: the kink is a small difference from a $45^\circ$ rotation, so a goniometer scale error of $0.06\%$ already equals $\sigma_\delta$, and the scale must be calibrated, for instance on an unstrained crystal. A one-percent strain is measured well; a strain of $0.05\%$ would be comparable with one standard deviation.

## A surface that is slightly miscut

Suppose the surface normal $\mathbf N$ is tilted from $[001]$ towards $[100]$ by a small angle $m$, so $\mathbf N\simeq(m,0,1)$. Coherence fixes the strain of vectors in the surface. The displacement gradient can then be written as $pI+\mathbf b\,\mathbf N^T$, because the second term gives zero on every such vector. We find $\mathbf b$ from the absence of force on the surface, to first order in $m$.

The normal force gives $(C_{11}+2C_{12})p+C_{11}b_z=0$, hence $b_z=n-p=k$. Using this relation,

$$\sigma_{xx}=(C_{11}+2C_{12})p+C_{12}k=-(C_{11}-C_{12})k .$$

The shear stress is $\sigma_{xz}=C_{44}(b_x+km)$. The force along $x$ must vanish, $m\sigma_{xx}+\sigma_{xz}=0$, so

$$b_x+km=\frac{C_{11}-C_{12}}{C_{44}}\,km .$$

The film's $[001]$ row turns by $b_x$. The $[101]$ row acquires the extra components $b_x$ along $x$ and $km$ along $z$, and so turns by a further $(b_x-km)/2$. The measured angle between them shifts by

$$\Delta\delta=\frac{b_x-km}{2}-b_x
=-\frac{C_{11}-C_{12}}{2C_{44}}\,km .$$

It vanishes for $m=0$ or $k=0$, as it should. With $C_{44}=67$ GPa, $k=0.01744$ and $m=0.5^\circ$, it is $-0.005^\circ$, well below $\sigma_\delta$. The term changes sign with $m$, so averaging the kinks of $[101]$ and $[\bar101]$ removes it to this order.

## Does the dip point along the row?

So far the dip centre has been taken as the row direction. To examine this, replace the atoms of a row, spaced by $d$, with their average along it. Let $Z_1$ and $Z_2$ be the atomic numbers of ion and atom, and let $e^2$ include $1/4\pi\varepsilon_0$. For the screened atomic potential $Z_1Z_2e^2\,(1/\mathcal R-1/\sqrt{\mathcal R^2+q})$, with $\mathcal R$ the distance and $\sqrt q$ a screening length, integration along the row gives

$$U(r)=\frac{Z_1Z_2e^2}{d}\ln\left(1+\frac{q}{r^2}\right).$$

An ion of energy $E$ moves almost parallel to $z$, here the row direction. Its transverse position $\mathbf r$ obeys $2E\,\mathbf r''=-\nabla U_{\rm tot}$, where primes are derivatives along the row and $U_{\rm tot}$ sums over rows. Multiplying by $\mathbf r'$ and integrating shows that $E|\mathbf r'|^2+U_{\rm tot}$ is conserved. An angle $\psi$ thus carries transverse energy $E\psi^2$. Near a row the potential is of order $2Z_1Z_2e^2/d$, which sets the angular scale

$$\psi_1=\sqrt{\frac{2Z_1Z_2e^2}{Ed}} .$$

For 2 MeV helium in germanium, $d=0.400$ nm and $Z_1Z_2e^2/d=230$ eV. Then $\psi_1=\sqrt{460.6/(2\times10^6)}=0.0152$ rad $=0.87^\circ$. The kink is smaller than this scale, with $|\delta|/\psi_1=0.58$. For the film's own dips, what matters is how well the centres can be found, not whether the kink exceeds the width of a dip. The substrate dip seen through the film is a separate case, treated below.

The film's own dip has a protecting symmetry. Seen along $[101]$, the diamond-type lattice has an inversion centre, and a uniform strain preserves it. If $\mathbf r(z)$ is a trajectory with entry point $\mathbf r_0$ and angle $\boldsymbol\psi$, then $-\mathbf r(z)$ is one with entry point $-\mathbf r_0$ and angle $-\boldsymbol\psi$, and it meets atoms equally often. A uniform beam contains both entry points, so the yield is the same at $\boldsymbol\psi$ and $-\boldsymbol\psi$. In this model, with a fixed path length, the dip is centred on the row.

In a real scan the path through the film varies as $1/\cos\theta$. At $45^\circ$ its relative change is $\tan\theta\,d\theta=d\theta$, or 1.7% per degree. This slope should be removed by normalizing to the yield of an unaligned crystal at the same tilt.

The substrate dip seen through the film has no such protection. Inversion about the film row also reverses the kink, so it relates two different crystals.

## Trajectories through the kink

To estimate the effect, ions were followed through a 50 nm film, a path of $50\sqrt2=70.7$ nm, and then through 30 nm of substrate. The potential was softened near each row for a thermal displacement of 0.0085 nm. Germanium rows were used on both sides, continuous at the interface, without energy loss or multiple scattering. The scan lies in the (010) plane, which contains both row directions, so channelling between atomic planes also affects the yield beside the dip. Each dip was fitted with a Gaussian, and the standard errors come from five runs with random entry points.

Measured from the film row, the centres are:

- film dip: $-0.003\pm0.004^\circ$, where symmetry requires zero;
- substrate dip with no film: $0.503\pm0.007^\circ$, where the true row is at $0.500^\circ$;
- substrate dip through the film: $0.33\pm0.02^\circ$.

The first two results test the fitting and the symmetry argument. The third is displaced by $-0.17^\circ$, about a third of the kink. The substrate, its row direction and the sampled depth are the same in the last two cases, so the displacement comes from passage through the film. At this thickness its direction is towards the film row. A plausible reading, not separately tested, is that ions guided by the film enter the substrate with angles that no longer represent the incoming beam.

In this model, at this thickness and with this fit, using the displaced centre as the kink would understate $|p-n|$ by about a third, far more than the statistical error. Steering can also make the dip asymmetric, and a Gaussian centre then only summarizes its shape. The size of the error depends strongly on the thickness, the model of the rows and the fitting procedure. At 50 nm a Molière potential puts the Gaussian centre near $0.20^\circ$. With the original potential, restricting the fit to angles from $-1^\circ$ to $1.75^\circ$ puts it near $0.24^\circ$. The value should not be used as a correction to measured data. When the film is uniform and gives a resolved signal of its own, the angle between its $[001]$ and $[101]$ dips avoids this error.

## The real film

The strain chosen is typical of germanium on a SiGe crystal with roughly a quarter silicon. A thickness of 50 nm is large for this misfit: the equilibrium limit for a coherent film is roughly 10 nm, so the film would have to be grown cold and remain metastable. Full coherence is therefore not assured. If 10% of the strain relaxes, with $R$ unchanged, the kink moves by $+0.05^\circ$, from $-0.50^\circ$ to $-0.45^\circ$. The geometrical law remains valid and reports the strain that is left. It would fail to give a single value if strain varied with depth, because the row would then be curved.

Beam heating matters less here. For an assumed rise of 50 K and an expansion difference of $10^{-6}$ K$^{-1}$, the in-plane strain changes by $5\times10^{-5}$ and the kink by about $0.0025^\circ$ in size. Of the effects estimated for the 50 nm film, beam steering is the largest if the substrate dip is used, and relaxation is the largest change in the film itself. The values for the main example are in the numerical output below.

## Table of computed values

```
in-plane strain p               -1.000 %
C11, C12, C44                   129, 48, 67 GPa
2 C12/C11                       0.7442
normal strain n                 0.7442 %
difference p - n                -1.7442 %
a_par / a_perp                  0.982687
kink, linear law                -8.7209 mrad
kink, linear law                -0.4997 deg
kink, exact                     -8.7319 mrad
kink, exact                     -0.5003 deg
exact minus linear              -0.00063 deg
film row angle from normal      44.4997 deg
normal strain, buffer reference 1.7618 %
linear kink, buffer reference   -0.5047 deg
row angle of largest kink       45 deg
error of one dip centre         0.020 deg
error of kink                   0.0283 deg
error of p - n                  0.0987 %
error of p, formula             0.0566 %
error of p, sampled             0.0565 %
assumed miscut                  0.50 deg
kink shift from miscut          -0.0052 deg
assumed beam heating            50 K
assumed expansion difference    1.0e-06 1/K
kink shift size from heating    0.0025 deg
kink shift, 10 % relaxation     0.0501 deg
lattice parameter               0.566 nm
atom spacing along row          0.4002 nm
ion energy                      2.0 MeV
thermal displacement, 1D rms    0.0085 nm
characteristic angle psi_1      0.8694 deg
|kink| / psi_1                  0.575
film thickness                  50 nm
path in film at 45 deg          70.7 nm
path sampled in substrate       30 nm
mean transverse energy drift    0.089 eV
string energy Z1 Z2 e^2/d       230.3 eV
dip centres from film row, with standard error:
  film dip                      -0.003 +- 0.004 deg
  true substrate row            0.500 deg
  substrate dip, no film        0.503 +- 0.007 deg
  substrate dip through film    0.331 +- 0.022 deg
  steering error of that dip    -0.170 deg
```
